# Why the Transmission Phase Jumps While the Friedel Phase Stays Continuous

A model quantum dot with two levels, at $-0.25$ and $+0.25$ meV, stands between two single-channel leads. Raise the electron energy from 0.0192 to 0.0392 meV, and the phase of the transmission amplitude $t$ goes from $-0.504\pi$ to $0.505\pi$. Over the same 20 µeV the Friedel phase $\theta$, defined by $\det S=e^{2i\theta}$, goes only from $0.996\pi$ to $1.005\pi$. Between the two energies, at $E_z=0.0292$ meV, $t$ vanishes. Narrowing the window to $\pm0.1$ µeV around $E_z$ brings the step in $\arg t$ to within $0.0001\pi$ of $\pi$ and leaves a step of only $0.0001\pi$ in $\theta$. Both phases come from the same matrix, so why does only one of them jump?

## What symmetry does to the amplitude

Let $a=(a_L,a_R)$ be the incoming and $b=(b_L,b_R)$ the outgoing amplitudes, normalized to equal flux, with $b=Sa$ and

$$S=\begin{pmatrix} r & t'\\ t & r'\end{pmatrix}.$$

Scattering is elastic and coherent, so $S^\dagger=S^{-1}$. Write $D=\det S$. The two sides of this condition are

$$\begin{pmatrix} r^* & t^*\\ t'^* & r'^*\end{pmatrix}=\frac1D\begin{pmatrix} r' & -t'\\ -t & r\end{pmatrix}.$$

The upper right element gives $t^*=-t'/D$, or

$$t'=-D\,t^* .$$

This needs no time-reversal symmetry. Now add that symmetry, without spin-orbit coupling. The complex conjugate of a scattering solution is then also a solution, with incoming amplitudes $b^*$ and outgoing amplitudes $a^*$. Hence $a^*=Sb^*=SS^*a^*$ for every $a$, so $S^*=S^{-1}=S^\dagger$. Therefore $S$ equals its transpose, and $t'=t$. Multiplying $t=-Dt^*$ by $t$ gives

$$t^2=-e^{2i\theta}|t|^2 .$$

Define $\tau=i\,t\,e^{-i\theta}$. Its square is $-t^2e^{-2i\theta}=|t|^2\ge0$, so $\tau$ is real:

$$t=-i\,\tau\,e^{i\theta},\qquad \tau \text{ real}.$$

At each energy $t$ lies on a straight line through the origin of the complex plane. The Friedel phase sets the direction of the line, and $\tau$ is the signed position on it.

Unitarity also gives $|D|=1$, including at energies where $t=0$. The phase of $D$ is therefore defined everywhere, and it is continuous if $S$ is. The phase of $t$ is undefined at $t=0$. If $S$ is analytic near $E_z$, so is $\tau$, and unless it vanishes identically, $\tau\approx c(E-E_z)^n$ with real $c\neq0$. For odd $n$ the amplitude passes through the origin to the other half of the line, and $\arg t$ jumps by $\pi$. For even $n$ it touches the origin and turns back, without a jump. The jump thus belongs to zeros of odd order, of which the simple zero is the ordinary case.

## The dot, solved

To see where the zero comes from, let each lead be a chain of sites $n=0,1,2,\dots$ with hopping $-J$ and waves $\psi_n=a\,e^{-ikn}+b\,e^{ikn}$. Let $J$ far exceed all dot energies, so that $k=\pi/2$ throughout. Level $j$, with energy $\varepsilon_j$ and amplitude $d_j$, couples to site 0 of lead $\alpha$ with strength $\sqrt J\,w_{\alpha j}$. Its partial width is $\Gamma_{\alpha j}=2|w_{\alpha j}|^2$.

At site 0, $E\psi_0=-J\psi_1+\sqrt J\sum_j w_{\alpha j}d_j$. The wave form, continued to $n=-1$, satisfies $E\psi_0=-J\psi_1-J\psi_{-1}$. Subtracting, with $\psi_{-1}=i(a-b)$ at $k=\pi/2$,

$$b_\alpha-a_\alpha=-\frac{i}{\sqrt J}\sum_j w_{\alpha j}d_j .$$

The dot equation is $(E-\varepsilon_j)d_j=\sqrt J\sum_\beta w^*_{\beta j}(a_\beta+b_\beta)$. Eliminating $d_j$ gives $b-a=-iK(a+b)$, where

$$K_{\alpha\beta}=\sum_j\frac{w_{\alpha j}w^*_{\beta j}}{E-\varepsilon_j},\qquad S=(1+iK)^{-1}(1-iK)=2(1+iK)^{-1}-1 .$$

The off-diagonal element of the inverse of a $2\times2$ matrix is minus that element over the determinant, so $t=-2iK_{RL}/\det(1+iK)$. Multiply numerator and denominator by $(E-\varepsilon_1)(E-\varepsilon_2)$ to remove the poles of $K$. With $\gamma_j=w_{Rj}w^*_{Lj}$,

$$t=-\frac{2iQ}{P},\qquad Q=\gamma_1(E-\varepsilon_2)+\gamma_2(E-\varepsilon_1).$$

In $\det(1+iK)=1+i\,\mathrm{tr}K-\det K$ the double poles of $\det K$ cancel, which leaves

$$P=(E-\varepsilon_1)(E-\varepsilon_2)-C+\tfrac i2\left[\Gamma_1(E-\varepsilon_2)+\Gamma_2(E-\varepsilon_1)\right],$$

with $\Gamma_j=\Gamma_{Lj}+\Gamma_{Rj}$ and $C=|w_{L1}w_{R2}-w_{L2}w_{R1}|^2$. Since $K$ is Hermitian, $\det(1-iK)$ is the conjugate of $\det(1+iK)$, and $\det S=P^*/P$. Hence $P=|P|e^{-i\theta}$, with $\theta=0$ far below the levels.

For real energies $P$ cannot vanish: its imaginary part is zero only between the levels, where its real part is negative. With time reversal the $w_{\alpha j}$ can be chosen real, so $Q$ is real and $\tau=2Q/|P|$. The zero sits in the numerator, while the Friedel phase is read from the denominator alone.

Setting $Q=0$ gives

$$E_z=\frac{\gamma_1\varepsilon_2+\gamma_2\varepsilon_1}{\gamma_1+\gamma_2}.$$

The left widths of levels 1 and 2 are 0.06 and 0.03 meV, the right ones 0.04 and 0.05 meV. Then $\gamma_1=\tfrac12\sqrt{0.06\times0.04}=0.0245$ meV and $\gamma_2=\tfrac12\sqrt{0.03\times0.05}=0.0194$ meV for couplings of equal sign, and $E_z=0.0292$ meV. A direct search for the minimum of $|t|$ in the lattice solution finds the same energy.

## No state is lost at the zero

The Friedel phase counts states. Close each lead far away by a wall, so that $a_\alpha=e^{i\phi_\alpha}b_\alpha$, with $\phi_\alpha$ growing with energy. A stationary state exists when an eigenvalue of $Se^{i\phi}$ equals 1, where $\phi$ is the diagonal matrix of wall phases. The eigenphases add up to $2\theta+\phi_L+\phi_R$, and each passage through a multiple of $2\pi$ gives one state. Averaging over wall positions makes every eigenphase uniformly distributed, which removes the fractional remainders. Subtracting the count for bare leads, where $S=1$, leaves

$$\Delta N=\frac{\Delta\theta}{\pi},\qquad \frac{d\theta}{dE}=\pi\rho,$$

with $\rho$ the added density of states. A jump of $\theta$ by $\pi$ would mean a whole state concentrated at one energy. Nothing of the kind happens at $E_z$. Diagonalizing closed boxes gives 0.970 added states between $-1$ meV and $E_z$, and 0.970 between $E_z$ and $+1$ meV; the Friedel phase gives 0.969 and 0.970.

At the zero, $d\theta/dE=1.460$ rad/meV, so $\rho=1.460/\pi=0.465$ per meV. The weight of the scattering states on the dot gives the same value. The dot is populated although it transmits nothing. For a wave from the left, $a_R=0$, and the outgoing wave on the right is proportional to $w_{R1}d_1+w_{R2}d_2$. At $E_z$ the two terms cancel, but neither $d_1$ nor $d_2$ is zero. The zero is destructive interference at the exit, not an absence of states.

## From one peak to the next

The peaks of $|t|$ lie close to the level energies, so compare the phases at those energies. At $E=\varepsilon_1$, $P=-C-\tfrac i2\Gamma_1\Delta$, and at $E=\varepsilon_2$, $P=-C+\tfrac i2\Gamma_2\Delta$, with $\Delta=\varepsilon_2-\varepsilon_1$. Between the levels $P$ crosses the negative real axis, where $\theta=\pi$. Reading off $\theta=-\arg P$ at both energies, with $\theta$ followed continuously through this value, gives the gain

$$\theta(\varepsilon_2)-\theta(\varepsilon_1)=\pi-\arctan\frac{2C}{\Gamma_1\Delta}-\arctan\frac{2C}{\Gamma_2\Delta}.$$

For equal signs of $\gamma_1$ and $\gamma_2$ this is $0.997\pi$. The zero lies between the levels and takes away $\pi$, so $\arg t$ changes by only $-0.003\pi$, and the two peaks are nearly in phase.

Now reverse $w_{R2}$ and keep all widths fixed. The two products in $C$ then add instead of subtracting, $C$ grows, and the gain falls to $0.943\pi$. The zero moves out to 2.14 meV, above both levels. With no sign change between them, $\arg t$ follows $\theta$ and also gains $0.943\pi$. This gain is taken at the level energies. Here the maxima of $|t|$ sit slightly inside the levels, where $\theta$ turns fast, so the gain between the maxima is somewhat smaller. With two levels, the relative sign of the couplings decides whether the phase lapses between the peaks. With more levels it fixes only whether the number of zeros between neighbouring levels, counted with multiplicity, is odd (equal signs) or even (opposite signs).

## Two ways to lose the jump

A magnetic flux breaks time reversal. In Gaussian units a field $B$ through an area $A$ enclosed by the two paths multiplies $\gamma_2$ by $e^{i\varphi}$, with $\varphi=eBA/(\hbar c)$. Now $Q=(\gamma_1+\gamma_2e^{i\varphi})(E-E_z)$ with a complex $E_z$. Multiplying its numerator by the conjugate denominator gives

$$\mathrm{Im}\,E_z=-\frac{\gamma_1\gamma_2\,\Delta\,\sin\varphi}{|\gamma_1+\gamma_2e^{i\varphi}|^2}.$$

For $\varphi=0.0217$ this is $-2.68$ µeV. The amplitude misses the origin, and $\arg t-\theta$ swings continuously. Over $\pm\delta$ around $\mathrm{Re}\,E_z$ the swing has size $2\arctan(\delta/|\mathrm{Im}E_z|)$, which for $\delta=50$ µeV is $0.966\pi$. It is negative for $t$ and positive for $t'$, because $K_{LR}=K_{RL}^*$. The relation $t\,t'=-D|t|^2$ still ties the sum of the two phases to $2\theta+\pi$, modulo $2\pi$. As the flux goes to zero the swings sharpen into steps of $-\pi$ and $+\pi$, which are the same step modulo $2\pi$. This is why the sign of the jump has no meaning at zero flux.

The second way keeps time reversal but makes the zero double. Take levels at $-0.5$, 0 and 0.5 meV with $\gamma_j=0.045$, $-0.010$ and $0.005$ meV, each level coupled equally strongly to the two leads. The numerator, now $\sum_j\gamma_j\prod_{k\ne j}(E-\varepsilon_k)$, equals $0.04\,(E-0.25)^2$ in these units, as its values at the three levels confirm. Across $0.25\pm0.001$ meV, $\arg t$ changes by only $0.0004\pi$, the slow turning of the line.

Such a zero needs tuning. Reducing $|\gamma_2|$ by 1% splits it into simple zeros at 0.228 and 0.271 meV, whose two jumps add up to $2\pi$ or zero. Raising it by 1% gives the pair $0.251\pm0.022i$ meV, and $t$ has no zero on the real axis. Complex zeros are thus allowed with time reversal, but since $Q$ is real they come in conjugate pairs, whose opposite swings cancel.

## Beside a real dot

The parameters are meant to resemble, roughly, a small gated GaAs dot in a dilution refrigerator. With the rough mass $0.067m_e$, the bulk level density per spin, $mA/(2\pi\hbar^2)=1/\Delta$, turns the 0.5 meV spacing into an area of $1.43\times10^4$ nm², a disc of radius 67 nm. This is a rough size, since the bulk formula neglects the edge, which widens the average spacing of the lowest levels in a hard-walled disc, where levels of nonzero angular momentum also come in degenerate pairs. The flux phase used above is that of a 1 mT field through this whole area, as if the two levels were separate paths around it. In a single dot the field instead couples the levels through their orbital motion, so the $-2.68$ µeV found above illustrates the two-path model and is not an estimate for such a dot.

Temperature rounds the jump if the measured quantity is the thermally averaged amplitude, as for interference with a reference path of constant amplitude. Put the chemical potential at $E_z+y$ and let $x$ be the thermal energy deviation, with $\langle x\rangle=0$ and $\langle x^2\rangle=\tfrac{\pi^2}{3}(k_BT)^2$. Near the zero $\tau\approx\tau'(x+y)$ and $e^{i\theta}\approx e^{i\theta(E_z)}[1+i\theta'(x+y)]$. For small $y$, and apart from a small shift of the step's centre, the average of $\tau e^{i\theta}$ is then proportional to

$$y+i\,\theta'\,\frac{\pi^2}{3}(k_BT)^2 .$$

The imaginary part is the half-width of the rounded step. The shift is much smaller than $k_BT$ but, for this dot, comparable to the half-width. It comes from the curvature of $\tau$, left out here, which adds a real term also of order $(k_BT)^2$ and leaves the half-width unchanged to this order. At 50 mK, $k_BT=4.31$ µeV and the half-width is 0.089 µeV; the full average gives 0.090 µeV. It is much smaller than $k_BT$ because $\theta$ turns slowly at the zero.

The position of the zero is far less secure. A third level at 0.75 meV, with the widths of level 1, shifts $E_z$ by $-45$ or $+47$ µeV, depending on its coupling sign. The largest omission is Coulomb repulsion. An isolated disc in a medium of rough dielectric constant $\kappa\approx13$ has charging energy $\pi e^2/(2\kappa R)=2.6$ meV, five times the level spacing; nearby gates would reduce it. Raising level 2 by this amount, as a mean-field estimate with level 1 filled, moves the zero to about 1.5 meV. The value 0.0292 meV is therefore a property of the model, not a prediction for a device. The step of $\pi$ survives the shift, since in the mean-field two-level problem $Q$ is still real and linear in $E$, with one simple zero. Inelastic scattering, and correlations beyond mean field, lie outside this calculation. So do leads with several open channels, for which the $2\times2$ inverse used at the start no longer applies. The values quoted here are in the numerical output below.

## Computed results

```
levels: -0.25, 0.25 meV
left widths of levels 1, 2: 0.06, 0.03 meV
right widths of levels 1, 2: 0.04, 0.05 meV
gamma_1, gamma_2: 0.02449, 0.01936 meV
zero E_z, formula: 0.029241 meV
zero E_z, wave matching: 0.029241 meV
half-window eta around E_z: 0.10 ueV
size of step of arg t over +-eta: 0.99991 pi
step of theta over +-eta: 0.00009 pi
E (meV), |t|^2, arg t / pi, theta / pi:
  -0.2500, 0.95998, -0.9987, 0.5013
  0.0192, 0.00020, -0.5039, 0.9961
  0.0392, 0.00021, 0.5054, 1.0054
  0.2500, 0.93748, 0.9984, 1.4984
dtheta/dE at E_z: 1.4596 rad/meV
density of states at E_z, from theta: 0.4646 per meV
same, from scattering states: 0.4646 per meV
states from -1 meV to E_z: box 0.970, theta 0.969
states from E_z to +1 meV: box 0.970, theta 0.970
equal signs, level 1 to 2: theta gain 0.9971 pi, arg t change -0.0029 pi
opposite signs, level 1 to 2: theta gain 0.9429 pi, arg t change 0.9429 pi
opposite signs, zero at: 2.1374 meV
random dots, largest |t^2 + det S |t|^2|, real H: 9.6e-16
same, complex H: 0.598
double zero: levels -0.5, 0.0, 0.5 meV, at 0.25 meV
double zero: gammas 0.045, -0.010, 0.005 meV
double zero: measured order 1.998
double zero: step of arg t over +-1 ueV 0.00040 pi
gamma_2 times 0.99: zeros 0.2277, 0.2710 meV
gamma_2 times 1.01: zeros 0.2506 +- 0.0217 i meV
rough GaAs mass ratio 0.067, dielectric constant 12.9
dot area 14292 nm^2, radius 67.4 nm
stray field 1.0 mT, flux phase 0.0217 rad
zero in the field: Re 0.02924 meV, Im -2.677 ueV
swing of arg t - theta over +-50 ueV: -0.9659 pi
swing of arg t' - theta over the same window: 0.9659 pi
temperature 50 mK, k_B T 4.309 ueV
thermal half-width of the jump: average 0.0899 ueV, formula 0.0891 ueV
third level, shift of E_z, sign +: -45.37 ueV
third level, shift of E_z, sign -: 46.99 ueV
charging energy of isolated disc: 2.600 meV
zero with level 2 raised by it: 1.4811 meV
size of step of arg t there: 1.00000 pi
```
